# Thermal line shape of an inelastic tunnelling peak

## The decision that depends on the width

Before a vibrational spectrum of a tunnel oxide is measured or fitted, someone must choose the temperature. Two lines much closer together than the thermal width merge into one peak, and a fit with too small a thermal width assigns the excess to the material. For an isolated sharp mode with energy well above $kT$ and two normal-metal electrodes, the full width at half maximum of the peak in $d^2I/dV^2$ is $5.4\,kT/e$: about 36 mV at 77 K and 141 mV at 300 K. Below, $k$ is Boltzmann's constant, $T$ the common temperature of the electrodes and $e>0$ the elementary charge.

The width belongs to the second derivative. In $dI/dV$ the same process gives a smoothed step, and in $I$ a smoothed change of slope.

## Counting the transitions

A positive bias $V$ raises the emitter Fermi level by $eV$ above that of the collector. Let $f(E)=1/(e^{E/kT}+1)$, with $E$ measured from the Fermi level of the electrode concerned. The vibration has energy $\hbar\omega$ and mean occupation $n$, which need not be thermal but is taken not to depend on bias.

An electron leaves the emitter at energy $E$ and gives $\hbar\omega$ to the vibration. Measured from the collector Fermi level, it arrives at $E+eV-\hbar\omega$. The initial state must be filled and the final state empty. To lowest order in the electron-vibration coupling, with densities of states and matrix element constant over the energies that matter, the rate is

$$A(n+1)\,F(eV-\hbar\omega),\qquad F(u)=\int_{-\infty}^{\infty} f(E)\,[1-f(E+u)]\,dE .$$

The constant $A$ collects coupling, densities of states and spin. The factor $n+1$ belongs to emission. Three more processes follow by changing signs: reversing the electron's direction replaces $eV$ by $-eV$, and absorbing a quantum replaces $\hbar\omega$ by $-\hbar\omega$ and $n+1$ by $n$. The net current is forward minus backward:

$$\begin{aligned}I_{\rm in}=eA\{&(n+1)[F(eV-\hbar\omega)-F(-eV-\hbar\omega)]\\&+n[F(eV+\hbar\omega)-F(-eV+\hbar\omega)]\}.\end{aligned}$$

To fix $A$, take $T=0$ and $n=0$. Then $F(u)=u$ for $u>0$ and zero otherwise, so above threshold $I_{\rm in}=eA(eV-\hbar\omega)$. The conductance rises by $G_{\rm in}=e^2A$, hence $eA=G_{\rm in}/e$.

## The energy integral

Write $a=e^{E/kT}$ and $b=e^{u/kT}$. Then

$$f(E)[1-f(E+u)]=\frac{ab}{(1+a)(1+ab)},$$
$$f(E)-f(E+u)=\frac{a(b-1)}{(1+a)(1+ab)} .$$

The first expression is $b/(b-1)=1/(1-e^{-u/kT})$ times the second. The integral of the second over $E$ is $u$. To see this, define $K(E)=-f'(E)$, which has unit area, and write the difference as $\int_0^u K(E+w)\,dw$; integrating over $E$ first leaves $\int_0^u dw=u$. Therefore

$$F(u)=\frac{u}{1-e^{-u/kT}} .$$

At $u=0$ this has the limit $kT$: thermal smearing permits transitions at threshold. Also

$$F(-u)=\frac{u}{e^{u/kT}-1}=e^{-u/kT}F(u),$$

so $F(u)-F(-u)=F(u)(1-e^{-u/kT})=u$.

## Why the occupation drops out

Collect the terms proportional to $n$ and pair those with opposite arguments:

$$\begin{aligned}&F(eV-\hbar\omega)-F(-eV+\hbar\omega)=eV-\hbar\omega,\\&F(eV+\hbar\omega)-F(-eV-\hbar\omega)=eV+\hbar\omega.\end{aligned}$$

Their sum is $2eV$, and

$$I_{\rm in}=\frac{G_{\rm in}}{e}\left[F(eV-\hbar\omega)-F(-eV-\hbar\omega)+2neV\right].$$

Within this model, a bias-independent occupation adds an ohmic current and nothing to $d^2I/dV^2$. The line therefore measures the electron temperature, not the vibrational population. If $n$ changes with bias, the last term contributes an extra $2G_{\rm in}\,(2\,dn/dV+V\,d^2n/dV^2)$ to the second derivative, and the result below is incomplete.

Differentiating $F(u)-F(-u)=u$ twice shows that $F''$ is even. Each derivative with respect to $V$ brings a factor $\pm e$, whose square is $e^2$, so

$$\frac{d^2I_{\rm in}}{dV^2}=eG_{\rm in}\left[F''(eV-\hbar\omega)-F''(eV+\hbar\omega)\right].$$

## The line-shape function

Set $x=u/kT$. Since $1/(1-e^{-x})=\tfrac12[1+\coth(x/2)]$,

$$\frac{F}{kT}=\frac x2+\frac x2\coth\frac x2 .$$

Using $d\coth(x/2)/dx=-1/[2\sinh^2(x/2)]$, the first derivative is

$$\frac12+\frac12\coth\frac x2-\frac{x}{4\sinh^2(x/2)} .$$

In the second derivative, the coth term and the prefactor $x$ each give $-1/[4\sinh^2(x/2)]$. Differentiating $1/\sinh^2(x/2)$ gives $-\cosh(x/2)/\sinh^3(x/2)$, and hence a positive last term. The sum is

$$\chi(x)=\frac{(x/2)\coth(x/2)-1}{2\sinh^2(x/2)},\qquad F''(u)=\frac{1}{kT}\,\chi\!\left(\frac{u}{kT}\right).$$

The complete result, with $x=(eV-\hbar\omega)/kT$, is

$$\frac{d^2I_{\rm in}}{dV^2}=\frac{eG_{\rm in}}{kT}\left[\chi(x)-\chi\!\left(x+\frac{2\hbar\omega}{kT}\right)\right].$$

This was compared with second differences of the numerically summed four-process current, for $\hbar\omega/kT=1.5$, 3 and 8 and for zero, thermal and non-thermal ($n=2.7$) occupation. They agreed within $10^{-6}$ in units of $eG_{\rm in}/kT$.

For code, the hyperbolic form loses precision near $x=0$ and can overflow at large $|x|$. For $|x|<0.01$ use the series below. Elsewhere set $r=|x|$ and use the equivalent form

$$\chi=\frac{e^{-r}[(r-2)+(r+2)e^{-r}]}{(1-e^{-r})^3}.$$

It follows on inserting $\sinh^2(r/2)=e^r(1-e^{-r})^2/4$ and $\coth(r/2)=(1+e^{-r})/(1-e^{-r})$. This form removes the overflow but not the cancellation at small $r$: its relative error in double precision is about $10^{-9}$ at $r=0.01$, larger than that of the hyperbolic form there. For large $r$ it gives the tail $\chi\to(r-2)e^{-r}$.

## Two Fermi edges, one peak

The physical origin of the width appears when the integral is differentiated before it is evaluated. Since $d[1-f(E+u)]/du=K(E+u)$,

$$F'(u)=\int f(E)K(E+u)\,dE=\int f(E-u)K(E)\,dE,$$

where the second form shifts the integration variable. Differentiating again, and shifting back,

$$F''(u)=\int K(E-u)K(E)\,dE=\int K(E)K(E+u)\,dE .$$

The emitter edge supplies one factor and the collector edge the other. In units of $kT$, $K$ becomes $\kappa(y)=1/[4\cosh^2(y/2)]$. Its half-height condition $\cosh^2(y/2)=2$ gives a full width $4\,\mathrm{arccosh}\sqrt2=3.53$. The overlap of two such edges is wider.

Because each edge has unit area, so does $\chi$; in voltage, the isolated peak has area $G_{\rm in}$. The variance of one edge follows by parts:

$$\int y^2\kappa\,dy=4\int_0^\infty\frac{y\,dy}{e^y+1}=4\,\frac{\pi^2}{12}=\frac{\pi^2}{3}.$$

In the overlap, the argument is the difference of two edge energies with zero mean, so the variances add to $2\pi^2/3=6.58$.

## The half-height points

Let $s=x/2$. Near zero, $s\coth s-1=s^2/3-s^4/45+\dots$ and $\sinh^2s=s^2+s^4/3+\dots$, so

$$\chi=\frac16\left(1-\frac{s^2}{15}-\frac{s^2}{3}+\dots\right)=\frac16-\frac{x^2}{60}+\dots$$

The height at the centre is $1/6$. To show that there is one half-height point on each side, differentiate the overlap and put $z=y+x$:

$$\chi'(x)=\int_{-\infty}^{\infty}\kappa(z-x)\kappa'(z)\,dz=\int_0^\infty\kappa'(z)[\kappa(z-x)-\kappa(z+x)]\,dz .$$

The last step uses that $\kappa$ is even and $\kappa'$ odd. For $x,z>0$, $\kappa'(z)<0$. The bracket is positive because $|z-x|<z+x$ and $\kappa$ falls away from zero. Thus $\chi$ decreases for all $x>0$, and by symmetry rises for all $x<0$.

Half height means $\chi=1/12$, or

$$\frac{s\coth s-1}{\sinh^2s}=\frac16,\qquad s=1.3598 .$$

The half-height points are $x=\pm2s$, separated by $4s$. Since $dx/dV=e/kT$,

$$\Delta V_{\rm FWHM}=4s\,\frac{kT}{e}=5.44\,\frac{kT}{e}\approx5.4\,\frac{kT}{e}.$$

The height of the isolated peak is $eG_{\rm in}/(6kT)$. Cooling at fixed $G_{\rm in}$ therefore narrows the peak and raises it in the same proportion. As $T\to0$ it tends to a delta function of area $G_{\rm in}$.

## When the line is not isolated

The subtracted term is the mirror line at $eV=-\hbar\omega$. At the peak of a stiff mode its relative size is $\chi(2\hbar\omega/kT)/\chi(0)\approx12(\hbar\omega/kT-1)e^{-2\hbar\omega/kT}$, from the tail formula. For a 270 meV mode at 300 K it is $9.6\times10^{-8}$.

A soft mode behaves differently. For $\hbar\omega\ll kT$, expand both terms about $v=eV/kT$:

$$\chi\!\left(v-\frac{\hbar\omega}{kT}\right)-\chi\!\left(v+\frac{\hbar\omega}{kT}\right)\approx-\frac{2\hbar\omega}{kT}\,\chi'(v).$$

The position of the maximum is then set by temperature; the mode energy enters the amplitude alone. An intermediate case is a 40 meV mode at 300 K, where $kT=25.9$ meV. The full formula puts its maximum at 62 mV, not 40 mV, and gives a width of 104 mV, or $4.0\,kT/e$. Fit such a mode with both terms.

## Example: a Si–H mode in a tunnel oxide

Take the Si–H stretch in a hydrogen-containing SiO₂ tunnel oxide of the kind used in charge-trap memory, measured between metal electrodes. Rough typical inputs are a mode energy of 270 meV, a band width of 10 meV, an oxide thickness of 2 nm, a barrier of 3.2 eV and a tunnelling mass of 0.5 electron masses. The conductance step is assumed to be 1% of the elastic conductance $G_{\rm el}$.

At 77 K, $kT=6.635$ meV, so the width is $5.4392\times6.635=36.1$ mV. The corresponding widths at 4.2 K and 300 K are 2.0 mV and 140.6 mV.

**Band and modulation.** The band is represented by a Gaussian distribution of sharp-mode energies with 10 meV full width. The second derivative is read from the second harmonic under a bias $V+V_a\cos\theta$. For small $V_a$ the quadratic term is

$$\frac{V_a^2}{2}\frac{d^2I}{dV^2}\cos^2\theta=\frac{V_a^2}{4}\frac{d^2I}{dV^2}(1+\cos2\theta),$$

so the harmonic amplitude is multiplied by $4/V_a^2$. At finite $V_a$ the same scaling gives a broadened line. Here the modulation is 5 mV rms, so $V_a=\sqrt2\times5=7.07$ mV. With the other inputs fixed, the widths in mV are:

| $T$ (K) | Thermal | With band | With modulation | With both |
|---|---|---|---|---|
| 4.2 | 2.0 | 10.2 | 8.7 | 12.5 |
| 77 | 36.1 | 37.7 | 36.9 | 38.4 |
| 300 | 140.6 | 141.0 | 140.8 | 141.2 |

At 77 K the thermal formula alone is 6% below the width with both effects. At 4.2 K it gives less than one sixth of that width, so further cooling would gain little. Removing the modulation would help more, but the band would still leave a width of 10.2 mV.

**Neighbouring mode.** Suppose a Si–O mode near 155 meV has a step ten times larger. For constant transmission, its thermal tail at 270 mV is $2.7\times10^{-5}$ of the Si–H peak at 77 K, but 1.8 times that peak at 300 K. The barrier slope treated below adds a smooth contribution from the neighbour above its own threshold. At 77 K this is about one fifth of the Si–H peak, and it must be included in the fitted background. The 115 mV separation equals one thermal width at $300\times115/140.6\approx245$ K. That is still too warm for these unequal lines: the tail formula gives a neighbour contribution of about 0.9 of the weaker peak.

**Barrier slope.** Linearising the tunnelling exponent $2t\sqrt{2m(\phi-E)}/\hbar$ about $E=0$ gives a transmission factor $e^{\alpha E}$, where

$$\alpha=\frac{t}{\hbar}\sqrt{\frac{2m}{\phi}}=4.05\ \text{per eV}.$$

Here $t$, $m$ and $\phi$ are the thickness, mass and barrier height, and $E$ is measured from the mean of the two Fermi levels. If the quantum is lost at a fraction $q$ of the way across, the relevant energy is $qE_i+(1-q)E_f$. This differs from $(E_i+E_f)/2$ by the constant $(q-\tfrac12)\hbar\omega$, which, for the linearised exponent, rescales the peak without changing its shape.

Let $y$ be the mean energy $(E_i+E_f)/2$. The Fermi factors become $f(y-u/2)f(-y-u/2)$, which is even in $y$. The odd part of $e^{\alpha y}$ integrates to zero, leaving $\cosh\alpha y$, so the correction starts at order $\alpha^2$. At 77 K, $\alpha kT=0.027$ and the width rises by 0.19%. With the full WKB exponent through the tilted barrier, the transmission also changes with bias in a way that depends on $q$, and the rise lies between about 0.18% and 0.26%.

**Elastic background.** The barrier slope matters more here. With energies in eV and $V$ in volts, the linearised elastic current, neglecting thermal smearing, is

$$I_{\rm el}=G_{\rm el}\int_{-V/2}^{V/2}e^{\alpha E}dE=\frac{2G_{\rm el}}{\alpha}\sinh\frac{\alpha V}{2},$$
$$\frac{d^2I_{\rm el}}{dV^2}=\frac{\alpha G_{\rm el}}{2}\sinh\frac{\alpha V}{2}.$$

At 270 mV this is $1.16\,G_{\rm el}$ per volt. A one-dimensional WKB integral through the tilted barrier gives 1.27 in the same unit, and including the sum over transverse momentum of a planar junction gives 1.17. For a sharp mode without modulation, the inelastic peak is $0.01/(6\times0.006635)=0.251$, about one fifth of the background.

For this sharp line on the linearised background, with the neighbouring mode left out, the apparent maximum lies 4.4 mV too high (about 5.1 mV on the one-dimensional WKB background and 4.6 mV on the planar one). Subtracting a straight line drawn between the signal values 50 mV on either side of the mode restores the position to within 0.1 mV, but gives a width of 35.1 mV, 3% below the thermal value. Two effects narrow the line. The baseline removes part of the thermal tails, which raises the half-height level on the original peak. The background is also convex, so its chord lies above it and removes more signal near the centre. Fitting $\chi$ together with a smooth curved background avoids imposing this baseline. If the thermal tail of a neighbouring line reaches into the fitted window, that line must be fitted too: a smooth background does not absorb its tail, and the fitted width comes out wrong.

## Use in a real device

The example's field is $0.270\ \text{V}/2\ \text{nm}=1.35$ MV/cm, about 0.14 of a rough 10 MV/cm breakdown field. The 1% step and the tenfold neighbour are assumptions, and both should be replaced by fitted values. An amorphous oxide breaks the sharp-mode assumption: the chosen band raises the width from 36.1 to 37.7 mV at 77 K, and from 2.0 to 10.2 mV at 4.2 K.

A memory cell with a silicon channel also breaks the assumption of constant electrode density of states, because silicon has a band gap and its bands bend with bias. That change is not sized here, so the formula should be applied first to a metal-electrode test junction. The model also leaves the elastic channel unchanged by the vibration; if the coupling alters it near threshold, the height and even the sign of the measured line can change, and the line may gain a component that $\chi$ does not describe.

Most of the values behind these estimates are listed in the numerical output. The mirror-line ratio is printed as zero at 4.2 K because the hyperbolic sine in the denominator overflows; the ratio itself is positive, but too small for double precision.

## Table of computed values

```
peak height chi(0) = 0.16667
area of chi = 1.00000
variance of chi = 6.5797
half-height root s = 1.35979
full width factor = 5.4392 kT/e
width of one thermal edge = 3.5255 kT/e
mode energy = 270 meV; band width = 10 meV
oxide thickness = 2.0 nm; barrier = 3.2 eV
tunnelling mass = 0.5 electron masses
conductance step / elastic conductance = 0.010
modulation = 5.0 mV rms = 7.07 mV amplitude
T = 4.2 K: kT = 0.362 meV
  thermal width = 1.97 mV
  width with band = 10.23 mV
  width with modulation = 8.66 mV
  width with band and modulation = 12.50 mV
  mirror line / peak = 0.0e+00
  neighbour mode / peak = 1.9e-134
T = 77.0 K: kT = 6.635 meV
  thermal width = 36.09 mV
  width with band = 37.70 mV
  width with modulation = 36.86 mV
  width with band and modulation = 38.41 mV
  mirror line / peak = 2.2e-33
  neighbour mode / peak = 2.7e-05
T = 300.0 K: kT = 25.852 meV
  thermal width = 140.61 mV
  width with band = 141.04 mV
  width with modulation = 140.81 mV
  width with band and modulation = 141.24 mV
  mirror line / peak = 9.6e-08
  neighbour mode / peak = 1.8e+00
neighbour: 155 meV, 10 times stronger
barrier slope alpha = 4.050 per eV
alpha kT at 77 K = 0.0269
width change from barrier slope = 0.19 %
peak height / elastic conductance = 0.251 per V
elastic background / elastic conductance = 1.273 per V
peak shift on the background = 4.38 mV
after straight-line subtraction: shift = 0.00 mV
  width = 35.11 mV
oxide field at the peak = 1.35 MV/cm
field / rough breakdown field = 0.135
soft mode 40 meV at 300 K: peak at 62.1 mV
  width = 103.8 mV = 4.01 kT/e
```
